# Why low-bias tunnelling images of Bernal graphite favour one surface sublattice: verification in Python

```python
"""
Surface sublattice contrast of Bernal graphite at low tunnelling bias.

Result under test, for a semi-infinite stack with vertical hopping g1 only:
  rho_alpha = C |E| [1/2 + (x sqrt(1-x^2) + arcsin x)/pi]
  rho_beta  = rho_alpha + C (4 g1 / 3 pi) (1-x^2)^(3/2),  x = |E|/(2 g1) < 1
and rho_alpha = rho_beta = C |E| for |E| >= 2 g1.
alpha: surface atom above an atom; beta: surface atom above a hollow.
C = cell area/(4 pi v^2) per spin and valley; v = sqrt(3) a g0/2.
E: energy from neutrality (eV); g0: in-plane hopping (eV); a: lattice constant.
The independent side diagonalizes finite slabs and counts surface weight.
All energies are in eV and all lengths in nm.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import expit

A_LATTICE = 0.246
G0, G1 = 3.0, 0.40
BIAS = 0.10
TIP_HEIGHT = 0.50
WORK_FUNCTION = 4.5
TEMPERATURE = 300.0
LAYERS = 30
PATCH_ENERGY = 0.60      # v times the radius of the k-space patch
MINIMAL = dict(g0=G0, g1=G1, g2=0.0, g3=0.0, g4=0.0, g5=0.0, offset=0.0)
EXTENDED = dict(g0=G0, g1=G1, g2=-0.02, g3=0.30, g4=0.10, g5=0.04,
                offset=0.05)

velocity = np.sqrt(3) * A_LATTICE * G0 / 2
cell_area = np.sqrt(3) * A_LATTICE**2 / 2
dos_constant = cell_area / (4 * np.pi * velocity**2)
bonds = A_LATTICE * np.array([[0, 1/np.sqrt(3)],
                              [0.5, -0.5/np.sqrt(3)],
                              [-0.5, -0.5/np.sqrt(3)]])
k_corner = np.array([4 * np.pi / (3 * A_LATTICE), 0.0])


def density_over_c(energy):
    """Closed-form alpha and beta densities divided by C, in eV."""
    e = abs(energy)
    x = min(e / (2 * G1), 1.0)
    alpha = e * (0.5 + (x*np.sqrt(1-x*x) + np.arcsin(x)) / np.pi)
    beta = alpha + 4 * G1 / (3*np.pi) * (1-x*x)**1.5
    return alpha, beta


def formula_window(low, high):
    """Closed-form densities integrated over an energy window, over C."""
    return np.array([quad(lambda e: density_over_c(e)[i], low, high)[0]
                     for i in (0, 1)])


def surface_states(f, layers, hop):
    """Eigenvalues and top-layer amplitudes; f is the in-plane bond sum."""
    energies, alphas, betas = [], [], []
    for part in np.array_split(f, max(1, len(f)//200)):
        h = np.zeros((len(part), 2*layers, 2*layers), dtype=part.dtype)
        for n in range(layers):
            fn = part if n % 2 == 0 else part.conj()
            a, b = 2*n, 2*n + 1
            h[:, a, b] = -hop["g0"] * fn
            if n + 1 < layers:
                h[:, a, a+2] = hop["g1"]
                h[:, b, b+2] = -hop["g3"] * fn
                h[:, a, b+2] = hop["g4"] * fn.conj()
                h[:, b, a+2] = hop["g4"] * fn.conj()
            if n + 2 < layers:
                h[:, a, a+4] = hop["g5"] / 2
                h[:, b, b+4] = hop["g2"] / 2
        h = h + h.conj().transpose(0, 2, 1)
        sites = np.arange(0, 2*layers, 2)
        h[:, sites, sites] += hop["offset"]
        e, vectors = np.linalg.eigh(h)
        energies.append(e)
        alphas.append(vectors[:, 0, :])
        betas.append(vectors[:, 1, :])
    return (np.concatenate(energies), np.concatenate(alphas),
            np.concatenate(betas))


def count_window(states, low, high, cell):
    """Surface weight on alpha and beta for states inside a window."""
    e, alpha, beta = states
    inside = (e > low) & (e < high)
    return cell * np.array([np.sum(np.abs(alpha[inside])**2),
                            np.sum(np.abs(beta[inside])**2)])


def dirac_window(low, high, points=300):
    """Slab count with linear dispersion, on a mesh uniform in e squared."""
    u_max = 1.02 * high * (high + 2*G1)
    cell = u_max / points
    e_plane = np.sqrt((np.arange(points) + 0.5) * cell)
    states = surface_states(e_plane/G0, LAYERS, MINIMAL)
    return count_window(states, low, high, cell), e_plane, states


def lattice_states(layers, radial, hop, angles=6):
    """Slab states near K, sampled in one symmetry wedge at equal weights."""
    cell = PATCH_ENERGY**2 / radial
    points = []
    for j in range(angles):
        u = (np.arange(radial) + (0.5 + 0.618*j) % 1) * cell
        theta = (j + 0.5) * np.pi / (3*angles)
        direction = np.array([np.cos(theta), np.sin(theta)])
        points.append(k_corner + np.sqrt(u)[:, None]/velocity*direction)
    k = np.concatenate(points)
    f = np.exp(1j * k @ bonds.T).sum(axis=1)
    e, alpha, beta = surface_states(f, layers, hop)
    neutral = np.median(e)   # half filling, since all k weights are equal
    e = e - neutral
    radius = np.linalg.norm(k - k_corner, axis=1) * velocity
    edge = radius > 0.97 * PATCH_ENERGY
    assert np.min(np.abs(e[edge])) > BIAS   # patch holds all needed states
    return k, (e, alpha, beta), cell/angles, neutral


kappa_zero_squared = (2*const.m_e*WORK_FUNCTION*const.e
                      / const.hbar**2 * 1e-18)
b1 = 2*np.pi/A_LATTICE * np.array([1, -1/np.sqrt(3)])
b2 = 2*np.pi/A_LATTICE * np.array([0, 2/np.sqrt(3)])
reciprocal = np.array([m*b1 + n*b2 for m in range(-4, 5)
                       for n in range(-4, 5)])
alpha_site, beta_site, hollow_site = np.zeros(2), bonds[0], -bonds[0]


def tip_wave(k, place, source):
    """Vacuum wave at tip height from one surface sublattice."""
    total = np.zeros(len(k), dtype=complex)
    for g in reciprocal:
        decay = np.sqrt(kappa_zero_squared + np.sum((k+g)**2, axis=1))
        total += np.exp(1j*np.dot(g, place-source) - decay*TIP_HEIGHT)
    return total


def image(k, states, low, high):
    """Tip-height intensity at alpha, beta, hollow, relative to beta."""
    e, alpha, beta = states
    inside = (e > low) & (e < high)
    values = []
    for place in (alpha_site, beta_site, hollow_site):
        wave = (alpha * tip_wave(k, place, alpha_site)[:, None]
                + beta * tip_wave(k, place, beta_site)[:, None])
        values.append(np.sum(np.abs(wave[inside])**2))
    return np.array(values) / values[1]


# Closed forms against slab counts; finite layers and mesh limit accuracy.
worst = 0.0
for low, high in ((0, 0.05), (0, 0.10), (0, 0.20), (0, 0.40), (0.85, 1.05)):
    counted, e_plane, states = dirac_window(low, high)
    expected = formula_window(low, high)
    worst = max(worst, np.max(np.abs(counted/expected - 1)))
    if low > 0:
        high_ratio = counted[1] / counted[0]
assert worst < 0.03
assert abs(high_ratio - 1) < 0.02

# Sublattice amplitude rule, state by state.
e, alpha, beta = states
assert np.allclose(np.abs(beta)**2 * e**2,
                   np.abs(alpha)**2 * e_plane[:, None]**2, atol=1e-10)

# Low-bias limiting law against a slab count at the smallest bias.
small = dirac_window(0, 0.02)[0]
small_law = 1 + 16*G1/(3*np.pi*0.02)
assert abs(small[1]/small[0]/small_law - 1) < 0.06  # next order in E/g1

# Full lattice dispersion, same hopping model.
k_min, min_states, min_cell, _ = lattice_states(LAYERS, 160, MINIMAL)
lattice_count = count_window(min_states, 0, BIAS, min_cell)
model = formula_window(0, BIAS)
lattice_error = np.max(np.abs(lattice_count/model - 1))
assert lattice_error < 0.04

# Three-wave cancellation over the other sublattice and the hollow.
corner = k_corner[None, :]
peak = abs(tip_wave(corner, beta_site, beta_site)[0])
leak = max(abs(tip_wave(corner, p, beta_site)[0])
           for p in (alpha_site, hollow_site)) / peak
assert leak < 1e-6

# Further hoppings and site offset, with convergence in layers and mesh.
def extended_ratios(layers, radial):
    k, st, cell, neutral = lattice_states(layers, radial, EXTENDED)
    up = count_window(st, 0, BIAS, cell)
    down = count_window(st, -BIAS, 0, cell)
    return np.array([up[1]/up[0], down[1]/down[0]]), k, st, neutral


ext, k_ext, ext_states, neutral = extended_ratios(LAYERS, 160)
layer_shift = np.max(np.abs(extended_ratios(20, 160)[0]/ext - 1))
mesh_shift = np.max(np.abs(extended_ratios(LAYERS, 80)[0]/ext - 1))
assert max(layer_shift, mesh_shift) < 0.10   # enough to size a correction
assert np.min(ext) > 3

images = {}
for name, k, st in (("minimal", k_min, min_states),
                    ("extended", k_ext, ext_states)):
    images[name, "empty"] = image(k, st, 0, BIAS)
    images[name, "filled"] = image(k, st, -BIAS, 0)
for values in images.values():
    assert values[0] < 0.5 and values[2] < 0.5

# Thermal smearing of both electrodes.
kt = const.k * TEMPERATURE / const.e
grid = np.linspace(-0.7, 0.8, 6001)
rho = np.array([density_over_c(x) for x in grid])
thermal_weight = expit((BIAS-grid)/kt) - expit(-grid/kt)
thermal = thermal_weight @ rho
zero_bias = (expit(grid/kt)*expit(-grid/kt)) @ rho

four_c = 4 * dos_constant
rho_a, rho_b = density_over_c(BIAS)
kappa_corner = np.sqrt(kappa_zero_squared + k_corner @ k_corner)
kappa_next = np.sqrt(kappa_zero_squared + 4*(k_corner @ k_corner))
ratio = model[1] / model[0]

print(f"in-plane hopping g0: {G0:.2f} eV")
print(f"vertical hopping g1: {G1:.2f} eV")
print(f"lattice constant: {A_LATTICE:.3f} nm")
print(f"velocity parameter v: {velocity:.4f} eV nm")
print(f"cell area: {cell_area:.5f} nm^2")
print(f"4C, both spins and valleys: {four_c:.5f} 1/(eV^2 atom)")
print(f"beta density at E=0: {four_c*density_over_c(0)[1]:.5f} 1/(eV atom)")
print(f"energy of example: {BIAS:.2f} eV")
print(f"alpha density there: {four_c*rho_a:.5f} 1/(eV atom)")
print(f"beta density there: {four_c*rho_b:.5f} 1/(eV atom)")
print(f"isolated graphene there: {four_c*BIAS:.5f} 1/(eV atom)")
print(f"alpha / graphene density there: {rho_a/BIAS:.3f}")
print(f"beta / graphene density there: {rho_b/BIAS:.3f}")
print(f"beta / alpha density there: {rho_b/rho_a:.2f}")
for v in (0.02, 0.05, 0.10, 0.20, 0.40, 0.80):
    n = formula_window(0, v)
    print(f"integrated beta/alpha at {v:.2f} V: {n[1]/n[0]:.2f}")
print(f"low-bias law at {BIAS:.2f} V: {1+16*G1/(3*np.pi*BIAS):.2f}")
print(f"energy where contrast ends, 2 g1: {2*G1:.2f} eV")
print(f"slab layers: {LAYERS}")
print(f"largest slab-formula difference: {100*worst:.2f} %")
print(f"slab beta/alpha, 0.85 to 1.05 eV: {high_ratio:.4f}")
print(f"lattice-Dirac difference: {100*lattice_error:.2f} %")
print(f"tip height: {TIP_HEIGHT:.2f} nm")
print(f"work function: {WORK_FUNCTION:.1f} eV")
print(f"amplitude decay rate at K: {kappa_corner:.2f} 1/nm")
next_star = np.exp(-(kappa_next-kappa_corner)*TIP_HEIGHT)
print(f"next wave set / leading amplitude: {next_star:.1e}")
height = np.log(ratio)/(2*kappa_corner)
print(f"height change equivalent to the density ratio: {height:.4f} nm")
for (name, side), values in images.items():
    print(f"{name} image, {side}: alpha/beta {values[0]:.3f}, "
          f"hollow/beta {values[2]:.3f}")
print(f"thermal energy at {TEMPERATURE:.0f} K: {kt:.4f} eV")
print(f"thermal beta/alpha at {BIAS:.2f} V: {thermal[1]/thermal[0]:.2f}")
print(f"thermal beta/alpha at zero bias: {zero_bias[1]/zero_bias[0]:.2f}")
for key in ("g2", "g3", "g4", "g5", "offset"):
    print(f"extended model {key}: {EXTENDED[key]:.2f} eV")
print(f"extended model neutrality energy: {neutral:.4f} eV")
print(f"extended beta/alpha, empty states: {ext[0]:.2f}")
print(f"extended beta/alpha, filled states: {ext[1]:.2f}")
print(f"shift of these, 20 against 30 layers: {100*layer_shift:.2f} %")
print(f"shift of these, half radial mesh: {100*mesh_shift:.2f} %")
print("all tests passed")
```

Printed output:

```
in-plane hopping g0: 3.00 eV
vertical hopping g1: 0.40 eV
lattice constant: 0.246 nm
velocity parameter v: 0.6391 eV nm
cell area: 0.05241 nm^2
4C, both spins and valleys: 0.04084 1/(eV^2 atom)
beta density at E=0: 0.00693 1/(eV atom)
energy of example: 0.10 eV
alpha density there: 0.00237 1/(eV atom)
beta density there: 0.00914 1/(eV atom)
isolated graphene there: 0.00408 1/(eV atom)
alpha / graphene density there: 0.579
beta / graphene density there: 2.237
beta / alpha density there: 3.86
integrated beta/alpha at 0.02 V: 34.24
integrated beta/alpha at 0.05 V: 13.87
integrated beta/alpha at 0.10 V: 7.09
integrated beta/alpha at 0.20 V: 3.72
integrated beta/alpha at 0.40 V: 2.06
integrated beta/alpha at 0.80 V: 1.29
low-bias law at 0.10 V: 7.79
energy where contrast ends, 2 g1: 0.80 eV
slab layers: 30
largest slab-formula difference: 1.39 %
slab beta/alpha, 0.85 to 1.05 eV: 0.9995
lattice-Dirac difference: 0.24 %
tip height: 0.50 nm
work function: 4.5 eV
amplitude decay rate at K: 20.20 1/nm
next wave set / leading amplitude: 4.2e-04
height change equivalent to the density ratio: 0.0485 nm
minimal image, empty: alpha/beta 0.114, hollow/beta 0.003
minimal image, filled: alpha/beta 0.173, hollow/beta 0.003
extended image, empty: alpha/beta 0.144, hollow/beta 0.003
extended image, filled: alpha/beta 0.163, hollow/beta 0.004
thermal energy at 300 K: 0.0259 eV
thermal beta/alpha at 0.10 V: 5.82
thermal beta/alpha at zero bias: 9.59
extended model g2: -0.02 eV
extended model g3: 0.30 eV
extended model g4: 0.10 eV
extended model g5: 0.04 eV
extended model offset: 0.05 eV
extended model neutrality energy: -0.0032 eV
extended beta/alpha, empty states: 5.85
extended beta/alpha, filled states: 7.64
shift of these, 20 against 30 layers: 2.50 %
shift of these, half radial mesh: 0.74 %
all tests passed
```
